**Localization tensor from d/dk orbitals and the bound L ≤ ħ²/(2mE_g)**

For independent electrons with `nb` filled bands and projectors P (filled) and Q = 1 − P, the localization tensor is L_ab = ⟨g_ab⟩_k / nb, where g_ab = Re Σ_n ⟨u_n^a|u_n^b⟩ and the d/dk orbitals u_n^a = Q ∂_a u_n solve a Sternheimer equation. For a local potential the f-sum rule ⟨F_ab⟩_k = nb δ_ab/2 (Hartree units), with F_ab = Re Σ_n ⟨u_n^a|H − ε_n|u_n^b⟩, gives R = 2 E_g L ≤ 1 in every direction, E_g being the minimum direct gap. For a 2D two-well model the program asserts that the Sternheimer metric agrees with a sum over states, with finite differences of P, with derivatives in a twisted gauge and with an overlap determinant, that the finite-difference curvature of the band sum equals nb δ − 2F, and that the sum rule and the bound hold on the mesh. For cosine chains it asserts agreement with the real-space variance of an open chain and with the ring expectation value of exp(ibX), and the limits L → π/(16V₁) for a weak potential and R → 1 for a deep one. It also asserts the sum rule and bound for random local potentials and for a spin-orbit-type term, and that a separable nonlocal potential breaks the bound while obeying its generalization with ⟨∂²H⟩. The output shows principal values 0.677 and 0.719 bohr² against a bound of 1.060 bohr² in 2D, R from 0.785 to 0.9999 across the cosine chains, and R = 4.47 in the nonlocal case; the scissor threshold in the second-to-last line is printed without an assertion.

## Program and output

```python
# Result under test (Hartree atomic units, hbar = m = 1, one spin channel):
# insulator, nb filled bands u_nk, P projector on them, Q = 1-P, <..>_k zone average.
#  d/dk orbitals |u_n^a> = Q d_a u_n solve  Q(H-e_n)Q|u_n^a> = -Q d_aH|u_n>
#  metric g_ab = Re sum_n <u_n^a|u_n^b>, localization tensor L_ab = <g_ab>_k / nb
#  F_ab = Re sum_{c,n} <u_n^a|c>(e_c-e_n)<c|u_n^b>,  E(k) = sum of filled energies
#  d_a d_b E = Tr(P d_a d_b H) - 2 F_ab ; local potential: <F_ab>_k = nb delta_ab / 2
#  bound: n.L.n <= 1/(2 Eg), Eg minimum direct gap; R = 2 Eg L <= 1.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize
from scipy.constants import physical_constants as pc
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10

# ---------------- 2D model crystal, two Gaussian wells ----------------
ax, ay, sig, nb, gcut, nk = 7.0, 8.0, 1.0, 2, 6.5, 10
wells = [(2.0, np.array([0.0, 0.0])), (1.6, np.array([3.0, 3.0]))]
Gs = np.array([[2*np.pi*i/ax, 2*np.pi*j/ay] for i in range(-12, 13) for j in range(-12, 13)])
Gs = Gs[np.sum(Gs**2, axis=1) <= gcut**2]
dG = Gs[:, None, :] - Gs[None, :, :]
V2 = sum(-D*2*np.pi*sig**2/(ax*ay)*np.exp(-0.5*sig**2*np.sum(dG**2, axis=2))
         * np.exp(-1j*(dG @ t)) for D, t in wells)
def ham2(k):
    return V2 + np.diag(0.5*np.sum((k+Gs)**2, axis=1))
def occ2(k):
    return np.linalg.eigh(ham2(k))[1][:, :nb]
def sum_over_states(k):
    e, U = np.linalg.eigh(ham2(k))
    d = e[nb:, None] - e[None, :nb]
    amp = [-(U[:, nb:].conj().T @ ((k+Gs)[:, a, None]*U[:, :nb]))/d for a in range(2)]
    g = np.array([[np.sum(amp[a].conj()*amp[b]).real for b in range(2)] for a in range(2)])
    F = np.array([[np.sum(amp[a].conj()*d*amp[b]).real for b in range(2)] for a in range(2)])
    return e, g, F

k0 = np.array([0.13, 0.21]); h = 1e-3; ex = np.eye(2)
e0, g_sos, F0 = sum_over_states(k0)
H0 = ham2(k0); U0 = occ2(k0); P0 = U0 @ U0.conj().T; Q0 = np.eye(len(Gs)) - P0
stern = [np.array([np.linalg.solve(Q0 @ (H0 - e0[n]*np.eye(len(Gs))) @ Q0 + P0,
         -Q0 @ ((k0+Gs)[:, a]*U0[:, n])) for n in range(nb)]).T for a in range(2)]
g_st = np.array([[np.sum(stern[a].conj()*stern[b]).real for b in range(2)] for a in range(2)])
assert np.allclose(g_st, g_sos, atol=1e-9)
rng = np.random.default_rng(1)
dP, dU = [], []
for a in range(2):
    A = rng.normal(size=(nb, nb)) + 1j*rng.normal(size=(nb, nb)); A = A + A.conj().T
    side = []
    for s in (1, -1):
        U = occ2(k0 + s*h*ex[a])
        W, _, Vh = np.linalg.svd(U0.conj().T @ U)
        side.append(U @ (W @ Vh).conj().T @ expm(1j*s*0.3*h*A))   # smooth twisted gauge
    dU.append((side[0]-side[1])/(2*h))
    dP.append((side[0] @ side[0].conj().T - side[1] @ side[1].conj().T)/(2*h))
    assert np.allclose(Q0 @ dP[a] @ U0, stern[a], atol=1e-5)
g_proj = np.array([[0.5*np.trace(dP[a] @ dP[b]).real for b in range(2)] for a in range(2)])
raw = np.array([[np.trace(dU[a].conj().T @ dU[b]).real for b in range(2)] for a in range(2)])
sub = np.array([[np.trace(dU[a].conj().T @ P0 @ dU[b]).real for b in range(2)] for a in range(2)])
assert np.allclose(g_proj, g_st, atol=2e-5)
assert np.allclose(raw - sub, g_st, atol=5e-5) and sub[0, 0] > 1e-2
nvec = np.array([np.cos(0.7), np.sin(0.7)]); b = 2e-3
S = occ2(k0 - 0.5*b*nvec).conj().T @ occ2(k0 + 0.5*b*nvec)
assert abs(-np.log(abs(np.linalg.det(S))**2)/b**2 - nvec @ g_st @ nvec) < 5e-5
Esum = lambda k: np.sum(np.linalg.eigvalsh(ham2(k))[:nb])
curv = np.zeros((2, 2))
for a in range(2):
    curv[a, a] = (Esum(k0+h*ex[a]) - 2*Esum(k0) + Esum(k0-h*ex[a]))/h**2
curv[0, 1] = curv[1, 0] = (Esum(k0+h*(ex[0]+ex[1])) - Esum(k0+h*(ex[0]-ex[1]))
                           - Esum(k0-h*(ex[0]-ex[1])) + Esum(k0-h*(ex[0]+ex[1])))/(4*h*h)
assert np.allclose(curv, nb*np.eye(2) - 2*F0, atol=1e-5) and np.abs(curv).max() > 1e-4

mesh = [np.array([2*np.pi/ax*(i/nk-0.5), 2*np.pi/ay*(j/nk-0.5)]) for i in range(nk) for j in range(nk)]
res = [sum_over_states(k) for k in mesh]
L2 = np.mean([r[1] for r in res], axis=0)/nb
Fav = np.mean([r[2] for r in res], axis=0)/nb
gaps = np.array([r[0][nb]-r[0][nb-1] for r in res])
gap_fund = min(r[0][nb] for r in res) - max(r[0][nb-1] for r in res)
kb = mesh[int(np.argmin(gaps))]
def dgap(k):
    e = np.linalg.eigvalsh(ham2(k)); return e[nb]-e[nb-1]
opt = minimize(dgap, kb, method='Nelder-Mead', options=dict(maxfev=60, xatol=1e-4, fatol=1e-9,
               initial_simplex=[kb, kb+0.03*ex[0], kb+0.03*ex[1]]))
Eg2 = min(opt.fun, gaps.min())
lam = np.linalg.eigvalsh(L2)
assert gap_fund > 0.05
assert np.allclose(Fav, 0.5*np.eye(2), atol=1e-5)
assert 0 < lam[0] and lam[1] < 1/(2*gaps.min())
f3 = lambda M: f"{M[0,0]:.6f} {M[1,1]:.6f} {M[0,1]:.6f}"
print(f"2D cell {ax} x {ay} bohr, well width {sig} bohr, filled bands {nb}")
for D, t in wells:
    print(f"well depth {D} Ha at ({t[0]}, {t[1]}) bohr")
print(f"plane waves {len(Gs)} (|G| <= {gcut} 1/bohr), mesh {nk} x {nk}")
print(f"sample k = ({k0[0]}, {k0[1]}) 1/bohr; tensors as xx yy xy")
print("lowest energies (Ha): " + " ".join(f"{x:.6f}" for x in e0[:4]))
print("g Sternheimer (bohr^2): " + f3(g_st))
print("g projector differences (bohr^2): " + f3(g_proj))
print("F at k (Ha bohr^2): " + f3(F0))
print("curvature of E, differences (Ha bohr^2): " + f3(curv))
print("nb*delta - 2F (Ha bohr^2): " + f3(nb*np.eye(2)-2*F0))
print("<F>_k/nb (Ha bohr^2): " + f3(Fav))
print("L (bohr^2): " + f3(L2))
print(f"min direct gap {Eg2:.6f} Ha = {Eg2*EV:.3f} eV at k = ({opt.x[0]:.3f}, {opt.x[1]:.3f}) 1/bohr")
print(f"fundamental gap on mesh {gap_fund:.6f} Ha")
print(f"bound 1/(2Eg) = {1/(2*Eg2):.6f} bohr^2 = {ANG**2/(2*Eg2):.4f} A^2")
for x in lam:
    print(f"principal L {x:.6f} bohr^2 = {x*ANG**2:.4f} A^2, R {2*Eg2*x:.4f}, mean energy {1/(2*x):.4f} Ha")

# ---------------- 1D chains ----------------
a = 5.0; G = 2*np.pi/a
def fourier_matrix(comps, nmax):
    n = np.arange(-nmax, nmax+1); d = n[:, None]-n[None, :]
    M = np.zeros(d.shape, complex)
    for m, c in comps.items():
        M[d == m] += c; M[d == -m] += np.conj(c)
    return M
def local1d(comps, nmax, ks):
    q = ks[:, None] + G*np.arange(-nmax, nmax+1)[None, :]
    I = np.eye(2*nmax+1)
    return fourier_matrix(comps, nmax)[None] + 0.5*q[:, :, None]**2*I, q[:, :, None]*I, q
def analyse(e, U, dH, n):
    v = (U.conj().transpose(0, 2, 1) @ dH @ U)[:, n:, :n]
    d = e[:, n:, None] - e[:, None, :n]
    w = abs(v)**2/d**2
    return w.sum(axis=(1, 2)).mean()/n, (w*d).sum(axis=(1, 2)).mean()/n, (e[:, n]-e[:, n-1]).min()
kmesh = lambda N: G*(np.arange(N)/N - 0.5)
def cosine(V1, nmax, N):
    H, dH, _ = local1d({1: V1}, nmax, kmesh(N))
    e, U = np.linalg.eigh(H); return analyse(e, U, dH, 1)
def lnz2(H):   # H on closed string of k points, one filled band
    u = np.linalg.eigh(H)[1][:, :, 0]
    return np.sum(np.log(abs(np.sum(u[:-1].conj()*u[1:], axis=1))**2))
string = lambda M: G*(np.arange(M+1)/M - 0.5)
def spread_z(build, M):
    return -lnz2(build(string(M)))/(M*(G/M)**2)

V1 = 0.1
L1, F1, Eg1 = cosine(V1, 10, 200)
assert abs(F1-0.5) < 1e-8 and 2*Eg1*L1 < 1
def open_chain(M, p=16):   # hard walls at potential maxima, sine grid
    n = M*p; j = np.arange(1, n); x = j*a/p
    Sm = np.sqrt(2/n)*np.sin(np.pi*np.outer(j, j)/n)
    e, C = np.linalg.eigh(Sm @ np.diag(0.5*(j*np.pi/(M*a))**2) @ Sm + np.diag(2*V1*np.cos(G*x)))
    assert e[M]-e[M-1] > 0.9*Eg1
    C = C[:, :M]; X = C.T @ (x[:, None]*C)
    return np.sum(x[:, None]**2*C**2) - np.sum(X*X)
L_open = (open_chain(30)-open_chain(24))/6
assert abs(L_open-L1) < 1e-5
M, p = 12, 16; n = M*p; x = np.arange(n)*a/p
q = 2*np.pi*np.fft.fftfreq(n, a/p)
T = np.fft.ifft(0.5*q[:, None]**2*np.fft.fft(np.eye(n), axis=0), axis=0).real
C = np.linalg.eigh(T + np.diag(2*V1*np.cos(G*x)))[1][:, :M]
ln_ring = np.log(abs(np.linalg.det(C.T @ (np.exp(1j*G*x/M)[:, None]*C)))**2)
build_cos = lambda ks: local1d({1: V1}, 10, ks)[0]
ln_prod = lnz2(build_cos(string(M)))
assert abs(ln_ring-ln_prod) < 1e-8
z1, z2 = spread_z(build_cos, 100), spread_z(build_cos, 200)
assert abs((4*z2-z1)/3/L1 - 1) < 1e-4 and 3.5 < (z1-L1)/(z2-L1) < 4.5
print(f"chain a = {a} bohr, G = {G:.6f} 1/bohr, V = 2 V1 cos(Gx), V1 = {V1} Ha")
print(f"L d/dk {L1:.6f} bohr^2, open chain (30 minus 24 cells) {L_open:.6f} bohr^2")
print(f"ln|z|^2 for {M} cells: real-space ring {ln_ring:.8f}, overlap product {ln_prod:.8f}")
print(f"L from z: 100 cells {z1:.6f}, 200 cells {z2:.6f}, extrap. {(4*z2-z1)/3:.6f} bohr^2")
print(f"f-sum {F1:.8f} Ha bohr^2, Eg {Eg1:.6f} Ha, bound {1/(2*Eg1):.6f} bohr^2, R {2*Eg1*L1:.5f}")
for V in (0.01, 0.3, 1.0, 20.0):
    Lv, Fv, Ev = cosine(V, 25 if V > 2 else 12, 400 if V < 0.05 else 60)
    assert abs(Fv-0.5) < 1e-7 and 2*Ev*Lv < 1
    print(f"V1 {V} Ha: Eg {Ev:.6f} Ha, L {Lv:.6f} bohr^2, R {2*Ev*Lv:.6f}")
    if V == 0.01:
        assert abs(Ev/(2*V)-1) < 1e-3 and abs(Lv/(np.pi/(16*V))-1) < 5e-3
        print(f"  weak limit pi/(16 V1) = {np.pi/(16*V):.4f} bohr^2, pi/4 = {np.pi/4:.6f}")
    if V == 20.0:
        om = G*np.sqrt(2*V)   # anharmonic shift of relative size G^2/(8 omega) sets the tolerance
        assert 1-2*Ev*Lv < 1e-3 and abs(2*om*Lv-1) < 0.05
        print(f"  oscillator omega {om:.4f} Ha, 1/(2 omega) = {1/(2*om):.6f} bohr^2")

ratios = []
for trial in range(15):
    comps = {m: 0.3*(rng.normal()+1j*rng.normal()) for m in (1, 2, 3)}
    H, dH, _ = local1d(comps, 15, kmesh(240)); e, U = np.linalg.eigh(H)
    for nf in (1, 2, 3):
        if (e[:, nf]-e[:, nf-1]).min() > 0.05:
            Lr, Fr, Er = analyse(e, U, dH, nf)
            assert abs(Fr-0.5) < 1e-3 and 2*Er*Lr < 1
            ratios.append(2*Er*Lr)
assert len(ratios) >= 15
print(f"random local potentials: {len(ratios)} cases, R from {min(ratios):.4f} to {max(ratios):.4f}")

# spinor chain with a term (1/2){lam(x), p} sigma_y and a local field B sigma_x
H, dH, q = local1d({1: 0.3}, 12, kmesh(200))
lm = fourier_matrix({1: 0.1j}, 12); Bm = 0.05*np.eye(25) + fourier_matrix({1: 0.02}, 12)
sy = np.array([[0, -1j], [1j, 0]]); sx = np.array([[0, 1.0], [1.0, 0]]); s0 = np.eye(2)
Hs = np.array([np.kron(H[i], s0) + np.kron(lm*0.5*(q[i][:, None]+q[i][None, :]), sy)
               + np.kron(Bm, sx) for i in range(len(q))])
dHs = np.array([np.kron(dH[i], s0) + np.kron(lm, sy) for i in range(len(q))])
e, U = np.linalg.eigh(Hs); Ls, Fs, Es = analyse(e, U, dHs, 2)
assert Es > 0.05 and abs(Fs-0.5) < 1e-7 and 2*Es*Ls < 1
print("spinor chain: V1 0.3 Ha, lam = -0.2 sin(Gx) Ha bohr, B = 0.05 + 0.04 cos(Gx) Ha")
print(f"  f-sum {Fs:.8f} Ha bohr^2, Eg {Es:.5f} Ha, L {Ls:.5f} bohr^2, R {2*Es*Ls:.5f}")

# nonlocal separable potential D|beta><beta|, beta ~ exp(-x^2/(4 s^2)) normalized
D, s = -2.0, 1.0
def nonlocal1d(ks):
    H, dH, q = local1d({}, 10, ks)
    f = (2*np.pi*s*s)**-0.25*np.sqrt(4*np.pi*s*s/a)*np.exp(-s*s*q*q)
    f1 = -2*s*s*q*f; f2 = (4*s**4*q*q - 2*s*s)*f
    o = lambda u, v: u[:, :, None]*v[:, None, :]
    return (H + D*o(f, f), dH + D*(o(f1, f)+o(f, f1)),
            np.eye(21)[None] + D*(o(f2, f)+2*o(f1, f1)+o(f, f2)))
H, dH, d2H = nonlocal1d(kmesh(100)); e, U = np.linalg.eigh(H)
Ln, Fn, En = analyse(e, U, dH, 1)
half_d2 = 0.5*np.mean(np.einsum('ki,kij,kj->k', U[:, :, 0].conj(), d2H, U[:, :, 0]).real)
bn = lambda ks: nonlocal1d(ks)[0]
Ln_z = (4*spread_z(bn, 200)-spread_z(bn, 100))/3
assert abs(Ln_z/Ln-1) < 1e-5 and abs(Fn-half_d2) < 1e-7
assert 2*En*Ln > 1.5 and Ln < half_d2/En
print(f"nonlocal chain: D {D} Ha, s {s} bohr, Eg {En:.5f} Ha, L {Ln:.5f} bohr^2")
print(f"  f-sum {Fn:.6f}, half <d2H> {half_d2:.6f} Ha bohr^2, R {2*En*Ln:.4f}")
print(f"  local bound {1/(2*En):.5f} bohr^2, generalized bound {half_d2/En:.5f} bohr^2")
print(f"scissor on V1 = {V1} Ha chain: R exceeds 1 for shift above {1/(2*L1)-Eg1:.5f} Ha")
print("all assertions hold")
```

It prints:

```
2D cell 7.0 x 8.0 bohr, well width 1.0 bohr, filled bands 2
well depth 2.0 Ha at (0.0, 0.0) bohr
well depth 1.6 Ha at (3.0, 3.0) bohr
plane waves 187 (|G| <= 6.5 1/bohr), mesh 10 x 10
sample k = (0.13, 0.21) 1/bohr; tensors as xx yy xy
lowest energies (Ha): -0.854315 -0.602275 -0.078004 -0.045277
g Sternheimer (bohr^2): 1.344142 1.368944 -0.030178
g projector differences (bohr^2): 1.344140 1.368942 -0.030177
F at k (Ha bohr^2): 0.981376 0.993529 -0.024522
curvature of E, differences (Ha bohr^2): 0.037247 0.012943 0.049042
nb*delta - 2F (Ha bohr^2): 0.037247 0.012943 0.049043
<F>_k/nb (Ha bohr^2): 0.500000 0.500000 0.000000
L (bohr^2): 0.700063 0.696335 0.021138
min direct gap 0.471829 Ha = 12.839 eV at k = (0.364, -0.338) 1/bohr
fundamental gap on mesh 0.468984 Ha
bound 1/(2Eg) = 1.059706 bohr^2 = 0.2967 A^2
principal L 0.676979 bohr^2 = 0.1896 A^2, R 0.6388, mean energy 0.7386 Ha
principal L 0.719419 bohr^2 = 0.2015 A^2, R 0.6789, mean energy 0.6950 Ha
chain a = 5.0 bohr, G = 1.256637 1/bohr, V = 2 V1 cos(Gx), V1 = 0.1 Ha
L d/dk 1.987255 bohr^2, open chain (30 minus 24 cells) 1.987255 bohr^2
ln|z|^2 for 12 cells: real-space ring -0.25963907, overlap product -0.25963907
L from z: 100 cells 1.987058, 200 cells 1.987206, extrap. 1.987255 bohr^2
f-sum 0.50000000 Ha bohr^2, Eg 0.199202 Ha, bound 2.510016 bohr^2, R 0.79173
V1 0.01 Ha: Eg 0.019999 Ha, L 19.637302 bohr^2, R 0.785461
  weak limit pi/(16 V1) = 19.6350 bohr^2, pi/4 = 0.785398
V1 0.3 Ha: Eg 0.579331 Ha, L 0.728402 bohr^2, R 0.843972
V1 1.0 Ha: Eg 1.522581 Ha, L 0.322451 bohr^2, R 0.981916
V1 20.0 Ha: Eg 7.745024 Ha, L 0.064554 bohr^2, R 0.999939
  oscillator omega 7.9477 Ha, 1/(2 omega) = 0.062912 bohr^2
random local potentials: 44 cases, R from 0.4186 to 0.8935
spinor chain: V1 0.3 Ha, lam = -0.2 sin(Gx) Ha bohr, B = 0.05 + 0.04 cos(Gx) Ha
  f-sum 0.50000000 Ha bohr^2, Eg 0.49191 Ha, L 0.73676 bohr^2, R 0.72483
nonlocal chain: D -2.0 Ha, s 1.0 bohr, Eg 1.82274 Ha, L 1.22486 bohr^2
  f-sum 2.588960, half <d2H> 2.588960 Ha bohr^2, R 4.4652
  local bound 0.27431 bohr^2, generalized bound 1.42037 bohr^2
scissor on V1 = 0.1 Ha chain: R exceeds 1 for shift above 0.05240 Ha
all assertions hold
```
